# Why finite drain bias lowers split C-V mobility near threshold

## 1. A factor of two to explain

A long silicon transistor is given an electron mobility of 300 cm²/Vs, the same at every gate bias. Its mobility is then extracted by the split capacitance-voltage method with 50 mV on the drain. Near threshold the extraction returns 144 cm²/Vs. Half a volt higher in gate bias it returns 277 cm²/Vs.

No scattering mechanism has been switched on, so this fall is not a mobility effect. The charge and the current belong to two different bias states. The sections below separate that mismatch from diffusion, from real changes in mobility, and from other errors.

**Device and conventions.** The transistor is n-channel, with $W=L=10$ µm, a 5 nm SiO₂ gate oxide, uniform doping of $3\times10^{17}$ cm⁻³ and $T=300$ K. Source and body are at zero potential and the drain is at $V_D=50$ mV. $Q$ is the positive magnitude of the electron charge per area, and $I$ is positive into the drain. $V_T$ denotes the gate bias at which the surface potential at the source is twice the bulk Fermi potential. It lies 0.123 V below the extrapolated threshold, found here from the tangent to the charge curve one volt above $V_T$; a tangent taken elsewhere gives a different offset, from 0.05 V at $V_T+0.2$ V to 0.14 V at $V_T+1.5$ V.

The basic model assumes a gradual channel, Boltzmann electrons, and no traps, leakage, overlap capacitance or series resistance.

## 2. What the two measurements contain

With source and drain both grounded, the gate-to-channel capacitance per area is $C_{gc}=\partial Q/\partial V_g$. Integrating from a gate bias where the channel is practically empty gives

$$Q_0(V_g)=\int^{V_g} C_{gc}(v)\,dv .$$

The extraction combines this charge with a current measured at finite drain bias:

$$\mu_{\rm ext}=\frac{L}{W}\,\frac{I}{V_D\,Q_0}. \tag{1}$$

At $V_T$ the density is $2.761\times10^{10}$ cm⁻², so $Q_0=4.42\times10^{-5}$ C/m². The current is $3.179\times10^{-8}$ A. Since $W=L$,

$$\mu_{\rm ext}=\frac{3.179\times10^{-8}}{0.050\times4.42\times10^{-5}}
=0.0144\ \text{m}^2/\text{Vs}=144\ \text{cm}^2/\text{Vs}.$$

## 3. First suspect: diffusion

Equation (1) looks like a drift law, while the current near threshold is mostly diffusion: 99% at $V_T-0.10$ V and 90% at $V_T$. Is the neglect of diffusion the fault?

Let $x$ run from source to drain, let $\psi$ be the electrostatic potential, and let $\phi=kT/q=25.85$ mV. The conventional current density along $+x$ is

$$J_x=-q\mu n\frac{d\psi}{dx}+qD\frac{dn}{dx},\qquad D=\mu\phi .$$

Define the electron quasi-Fermi potential $V$ by $n\propto e^{(\psi-V)/\phi}$. Differentiation gives

$$\frac{dn}{dx}=\frac n\phi\left(\frac{d\psi}{dx}-\frac{dV}{dx}\right).$$

On substitution the two $d\psi/dx$ terms cancel, leaving $J_x=-q\mu n\,dV/dx$. With negligible current into the depth, $V$ is the same throughout the thickness of the channel. Integrating over depth and width, and reversing the sign because $I$ enters at the drain, gives

$$I=W\mu Q\,\frac{dV}{dx}. \tag{2}$$

Drift and diffusion are both included. The current is the same at every $x$, so integration from $V=0$ at the source to $V=V_D$ at the drain yields

$$I=\frac WL\int_0^{V_D}\mu Q(V_g,V)\,dV. \tag{3}$$

As $V_D\to0$, the integral becomes $\mu Q_0V_D$, and (1) returns the true mobility even when diffusion carries the current. Diffusion by itself is acquitted. What remains is the variation of $Q$ over a finite interval of $V$.

## 4. The bias mismatch in weak inversion

For constant mobility, (1) and (3) give

$$R\equiv\frac{\mu_{\rm ext}}{\mu}
=\frac{1}{V_D}\int_0^{V_D}\frac{Q(V_g,V)}{Q_0}\,dV. \tag{4}$$

Raising $V$ lowers the electron population, so every value in the average beyond the source is below $Q_0$. Hence $R<1$.

In weak inversion the electron charge is too small to affect the surface potential, which is set by the gate and the depletion charge. Then $Q=Q_0e^{-V/\phi}$. With $u=V_D/\phi$,

$$R=\frac1{V_D}\int_0^{V_D}e^{-V/\phi}dV=\frac{1-e^{-u}}{u}. \tag{5}$$

Here $u=50/25.85=1.934$ and $e^{-u}=0.145$, so $R=0.855/1.934=0.442$. A "small" drain bias of 50 mV is nearly two thermal voltages, and the charge at the drain end is only 14% of the charge that was measured.

Equation (5) contains neither gate bias nor oxide thickness. The extracted mobility therefore levels off at about 133 cm²/Vs below threshold. Temperature matters: with $V_D$ held at 50 mV, $R$ is 0.13 at 77 K and 0.53 at 400 K.

## 5. Why the error fades above threshold

Above threshold the electrons themselves influence the surface potential $\psi_s$. Let $C_{ox}$ be the oxide capacitance, $C_{dep}$ the depletion capacitance, and $C_i$ the derivative of $Q$ with respect to $\psi_s-V$, all per area. Here $Q$ is treated as a function of $\psi_s-V$ alone, which neglects its weak separate dependence on the depletion field. A small change in the charge balance then reads

$$C_{ox}(dV_g-d\psi_s)=C_{dep}\,d\psi_s+C_i(d\psi_s-dV).$$

Solving for the surface potential,

$$d\psi_s=\frac{C_{ox}dV_g+C_i dV}{C_{ox}+C_{dep}+C_i}.$$

Insert this in $dQ=C_i(d\psi_s-dV)$:

$$dQ=\frac{C_i\left[C_{ox}dV_g-(C_{ox}+C_{dep})dV\right]}{C_{ox}+C_{dep}+C_i}. \tag{6}$$

Define $m=1+C_{dep}/C_{ox}$. At $V_T$, $C_{dep}$ is the silicon permittivity divided by the depletion width, 0.167 µF/cm², and $C_{ox}=0.691$ µF/cm², so $m=1.242$. Comparison of the two coefficients gives

$$\frac{\partial Q}{\partial V}=-m\frac{\partial Q}{\partial V_g}. \tag{7}$$

Near threshold the surface field is set mainly by depletion, so $Q$ is nearly proportional to $e^{(\psi_s-V)/\phi}$ and $C_i\simeq Q/\phi$. Farther above threshold $C_i$ falls below $Q/\phi$, but there it is much larger than $mC_{ox}$, so its exact value matters little in (6) and the same form can be kept. Defining $Q_t=mC_{ox}\phi$, (6) becomes at fixed gate bias

$$\frac{\partial Q}{\partial V}=-\frac{Q}{\phi}\,\frac{1}{1+Q/Q_t},
\qquad
dV=-\phi\left(\frac1Q+\frac1{Q_t}\right)dQ. \tag{8}$$

The relative loss of charge per volt is $1/\phi$ when $Q\ll Q_t$ and becomes smaller as $Q$ grows. The physical reason is feedback: when electrons leave, the surface potential rises and recovers part of the loss.

Treat $m$ as constant and let $Q_L$ be the charge at the drain end. Using (8) to change the integration variable in (4),

$$\int_0^{V_D}Q\,dV=\phi\int_{Q_L}^{Q_0}\left(1+\frac{Q}{Q_t}\right)dQ
=\phi\left[(Q_0-Q_L)+\frac{Q_0^2-Q_L^2}{2Q_t}\right].$$

Dividing by $V_DQ_0$ and factoring out $Q_0-Q_L$,

$$R=\frac{\phi}{V_D}\left(1-\frac{Q_L}{Q_0}\right)
\left[1+\frac{Q_0+Q_L}{2Q_t}\right]. \tag{9}$$

Integrating (8) itself supplies $Q_L$:

$$\ln\frac{Q_0}{Q_L}+\frac{Q_0-Q_L}{Q_t}=\frac{V_D}{\phi}. \tag{10}$$

At $V_T$, with both charges in µC/cm², $Q_0/Q_t=0.00442/0.0222=0.199$. Equation (10) then gives $Q_L/Q_t=0.034$, and

$$R=\frac{1}{1.934}\left(1-\frac{0.034}{0.199}\right)
\left(1+\frac{0.233}{2}\right)=0.479 .$$

**The two limits.** For $Q_0\ll Q_t$, (10) gives $Q_L=Q_0e^{-u}$ and (9) returns (5). For $Q_L\gg Q_t$ with a small fractional charge drop, the logarithm in (10) is negligible, so $Q_0-Q_L\simeq Q_tV_D/\phi=mC_{ox}V_D$. Keeping the large second term in the bracket of (9),

$$R\simeq\frac{Q_0+Q_L}{2Q_0}=1-\frac{mC_{ox}V_D}{2Q_0}
\simeq1-\frac{mV_D}{2(V_g-V_{T,x})}, \tag{11}$$

where $V_{T,x}$ is the extrapolated threshold of Section 1 and $Q_0\simeq C_{ox}(V_g-V_{T,x})$, which holds to about 5% from half a volt above $V_T$ upward. It fails closer to threshold: at $V_T+0.2$ V the charge is 44% larger, and the last form of (11) gives an error of 40% where the actual error is 21%. One volt above $V_T$, the overdrive is 0.877 V and (11) predicts an error of 3.5%, in agreement with the full Poisson calculation.

The full calculation gives:

| $V_g-V_T$ (V) | $R$ | $\mu_{\rm ext}$ (cm²/Vs) |
|---:|---:|---:|
| −0.10 | 0.444 | 133 |
| 0.00 | 0.479 | 144 |
| +0.10 | 0.645 | 193 |
| +0.20 | 0.794 | 238 |
| +0.50 | 0.924 | 277 |

Equation (9) reproduces these ratios to within 0.002. A constant mobility has acquired an apparent drop toward low density, the same trend that Coulomb scattering would produce.

## 6. Real mobility variation: amplification or reversal

If mobility depends on local charge, the extraction should be compared with $\mu(Q_0)$:

$$\frac{\mu_{\rm ext}}{\mu(Q_0)}=
\frac{1}{V_D}\int_0^{V_D}
\frac{\mu(Q)Q}{\mu(Q_0)Q_0}\,dV. \tag{12}$$

Underestimation is guaranteed if the sheet conductance $\mu Q$ increases with $Q$. Mobility alone may rise or fall.

Take $\mu\propto Q^s$ in weak inversion. The integrand is $e^{-(1+s)V/\phi}$, so for $s\neq-1$

$$\frac{\mu_{\rm ext}}{\mu(Q_0)}=\frac{1-e^{-(1+s)u}}{(1+s)u}.$$

Positive $s$, as when carriers screen charged scatterers, enlarges the error. An artificial law with $s=-1.5$ makes conductance rise as charge falls, and the ratio becomes about 1.7. The stated underestimation therefore has a condition, although this counterexample is not offered as a realistic mobility law.

For a less extreme case, let $\mu=300/(1+N_c/N)$ cm²/Vs, with $N=Q/q$ and $N_c=10^{11}$ cm⁻². At $V_T$ the true source-end mobility is 64.9 cm²/Vs, but extraction gives 19.9. The fall from 300 to 19.9 has two factors: 0.216 is real scattering and 0.307 is measurement error. For constant mobility the second factor was 0.479. Scattering and bias mismatch cannot be treated as independent multipliers here.

## 7. Partial cures

**A smaller drain bias.** Expanding (5) gives $R=1-u/2+u^2/6-\cdots$. At 10 mV, $R$ is still 0.829, an error of 17%. Extrapolating $I/V_D$ to zero removes more of the error than using the smallest measured bias alone, but the curvature matters. The weak-inversion ratios at 10 and 25 mV are 0.829 and 0.641; a straight line through them reaches 0.955 at zero bias, still 4.5% low.

**Charge measured at the same drain bias.** Suppose $V_D$ is held fixed during the C-V sweep and the charging currents of both source and drain are collected. This gives the average over position. For constant mobility, (2) says $dx\propto Q\,dV$, so

$$\bar Q_x=\frac{\int_0^{V_D}Q^2dV}{\int_0^{V_D}Q\,dV}.$$

The current needs the average over $V$, which gives less weight to the charge-rich part of the channel. In weak inversion the two integrals yield $\bar Q_x=Q_0(1+e^{-u})/2$. The extracted ratio becomes

$$\frac{(1-e^{-u})/u}{(1+e^{-u})/2}
=\frac{\tanh(u/2)}{u/2}=0.77 .$$

Matching the bias removes part of the error, but 23% remains in weak inversion. The remainder falls to 20% at $V_T$ and 8% at $V_T+0.10$ V.

**Symmetric bias.** Put the source at $-V_D/2$ and the drain at $+V_D/2$, and retain the charge measured at zero. The first-order changes on the two sides cancel. In weak inversion,

$$\frac{1}{V_D}\int_{-V_D/2}^{V_D/2}e^{-V/\phi}dV
=\frac{\sinh(u/2)}{u/2}.$$

This is an overestimate of 16% for 50 mV in weak inversion; the error shrinks as the channel charge grows, to about 9% at $V_T$. It assumes that the slight forward bias of the source junction adds no significant leakage.

**Correction from the original C-V curve.** For constant $m$, (7) implies $Q(V_g,V)=Q_0(V_g-mV)$. With $v=V_g-mV$,

$$\int_0^{V_D}Q\,dV=\frac1m\int_{V_g-mV_D}^{V_g}Q_0(v)\,dv,$$

and therefore

$$\mu_{\rm corr}=\frac{mLI}{W\int_{V_g-mV_D}^{V_g}Q_0(v)\,dv}. \tag{13}$$

The gate interval here is 62 mV. The correction returns 293 to 300 cm²/Vs over the gate range studied, at most 2.5% below the assigned value. The shortfall arises because the actual ratio of the two derivatives in (7) is 1.29 at $V_T-0.15$ V and 1.27 at $V_T$ rather than 1.242. Near and below threshold a 5% error in $m$ moves the result by about 3%. The accuracy also depends on a clean charge measurement below threshold.

When mobility varies, (13) estimates $\int\mu Q\,dV/\int Q\,dV$, a charge-weighted mean rather than $\mu(Q_0)$. In the Coulomb example at $V_T$ that mean is $19.9/0.479=42$ cm²/Vs, still below 64.9.

## 8. Weighing the effects of a real device

The oxide, doping and dimensions are rough values for a long-channel silicon test transistor; scaled logic devices have much shorter channels and thinner gate dielectrics. A mobility of 300 cm²/Vs is of the right order for silicon inversion electrons well above threshold. Keeping it constant down to the lowest densities is a simplification, since Coulomb scattering can reduce it there. For constant mobility the ratio $R$ does not depend on the value chosen. Real devices also have interface traps. For a rough low trap density of $10^{10}$ cm⁻²eV⁻¹, filled over an assumed 0.1 eV, the trapped charge is 4% of the free charge at $V_T$ but 63% at $V_T-0.10$ V. If C-V counts all of it as mobile, the lower-bias extraction falls from 133 to $133/1.63=82$ cm²/Vs. The 0.1 eV is held the same at both biases for simplicity. A gate sweep that starts far below threshold moves the surface potential further and can fill more traps, so the contamination may be larger. Equation (13) does not remove it.

In short channels, drain-induced barrier lowering acts in the opposite direction. If drain bias shifts the threshold by $\delta V_D$, a uniform-barrier estimate multiplies weak-inversion current by $e^{\delta V_D/(m\phi)}$. Cancelling the present error would require $\delta$ of roughly 500 mV/V. With this example's $m$ and an illustrative 100 mV/V, the factor is 1.17, which raises $R$ from 0.44 to about 0.52. Stronger barrier lowering could reverse the sign.

Gate overlap capacitance must be subtracted before the C-V curve is integrated. At $V_T-0.10$ V the channel contributes only 7.6 fF, while an illustrative overlap of 0.2 fF/µm on each side contributes 4 fF at every bias of the sweep, so its integrated charge would exceed the channel charge there.

The remaining omissions considered here carry less weight in this example. Quantum confinement raises the lowest level by an estimated 76 meV, which shifts the gate bias needed for a given charge. It hardly changes the relative dependence on $V$: at $V_T-0.10$ V, $R$ remains 0.44. A series resistance of 100 Ω takes 0.7% of the drain bias at $V_T+0.50$ V. The estimated drain-end velocity in weak inversion is $4.6\times10^4$ cm/s, far below the rough $10^7$ cm/s scale of saturation. Degeneracy is negligible at $V_T$; at $V_T+0.50$ V the total density is 0.39 of the thermal density of the lowest subband alone (two valleys, in-plane mass $0.19\,m_0$). About a third of the electrons occupy higher subbands, which leaves the lowest filled to about 0.25 of that density, so Boltzmann statistics are less accurate there.

In this constant-mobility example, then, the drain-bias mismatch alone accounts for the missing factor of two near threshold. In a measured device, the same loss has to be separated from real scattering and trapped charge. Farther below threshold, trap charge can become the larger error. The numerical output gives the remaining bias points and input values.

## Calculated quantities

```
Temperature 300 K; thermal voltage 25.85 mV
Doping 3.0e+17 cm^-3; intrinsic density 1.0e+10 cm^-3
Oxide 5.0 nm; W 10 um; L 10 um
Relative permittivity: Si 11.7, SiO2 3.9
Flat-band voltage -1.00 V; drain bias 50 mV
Assigned mobility 300 cm2/Vs
Oxide capacitance 0.691 uF/cm2; body factor m 1.242
Bulk Fermi potential 0.4451 V; VT at 2 phi_F 0.3213 V
Threshold extrapolated from high charge 0.4441 V
Thermal charge Qt 0.0222 uC/cm2; VD/phi 1.9341
Split C-V charge at VT 0.00443 uC/cm2; Poisson 0.00442 uC/cm2
Vg-VT(V) N(cm^-2) R R_closed mu_ext mu_corrected(cm2/Vs) I(A)
-0.15 3.555e+08 0.4428 0.4428 132.8 292.6 3.783e-10
-0.10 1.591e+09 0.4445 0.4445 133.3 293.8 1.700e-09
-0.05 6.977e+09 0.4518 0.4518 135.5 295.0 7.574e-09
+0.00 2.761e+10 0.4791 0.4789 143.7 296.2 3.179e-08
+0.05 8.448e+10 0.5476 0.5469 164.3 297.4 1.112e-07
+0.10 1.866e+11 0.6449 0.6434 193.5 298.4 2.892e-07
+0.20 4.797e+11 0.7935 0.7916 238.0 299.4 9.147e-07
+0.50 1.587e+12 0.9237 0.9228 277.1 299.9 3.523e-06
Weak-inversion R at VD=10 mV: 0.8293
Weak-inversion R at VD=25 mV: 0.6409
Weak-inversion R at VD=50 mV: 0.4423
Weak-inversion R at VD=100 mV: 0.2531
Strong limit, VT+1 V: 1-R full 0.0353, formula 0.0354
Diffusion share of current: VT-0.10 V 0.9936, VT 0.8972
Charge measured at same VD, VT-0.15 V: mobility ratio 0.7733
Ends at +/-VD/2, VT-0.15 V: mobility ratio 1.1618
Mobility as Q^-1.5, VT-0.15 V: mobility ratio 1.6844
Coulomb model density parameter 1.0e+11 cm^-2
Coulomb model at VT: true 64.9, extracted 19.9 cm2/Vs
Coulomb model at VT: mobility ratio 0.3065
Lowest subband estimate at VT 75.9 meV
R at VT-0.10 V with subband shift 0.4447
Density / thermal 2D density: VT 0.0067, VT+0.5 V 0.387
Traps 1e10 cm^-2 eV^-1 over 0.1 eV: density 1.0e+09 cm^-2
Trap/free charge: VT 0.036, VT-0.10 V 0.628
Series drop / VD for 100 ohm at VT+0.5 V: 0.0070
Weak-inversion drain-end velocity 4.59e+04 cm/s
Barrier lowering to cancel weak error 523 mV/V
Barrier-lowering decay exponent pi*L/(2*scale) 204
Oxide field at VT+0.5 V 1.63 MV/cm
Estimated gate/drain current at VT+0.5 V 1.2e-20
Weak R at 50 mV: 77 K 0.1326, 400 K 0.5278
```
